# Computing the mean first-passage time to a postcritical reversed ferroelectric cluster: test program

```python
# Result under test: for a birth-death chain of reversed-island sizes n, the
# mean first-passage time from n=0 to an absorbing size N is the sum of tau_n,
# g_n tau_n = 1 + d_n tau_(n-1). It has a plateau in N only for a high barrier,
# N well beyond the critical size, and negligible subsequent growth time.
# g_n, d_n: rates of gaining, losing one cell; W_n: island free energy;
# gamma: edge free energy per cell edge; kappa: bound-charge logarithm energy;
# drive: field energy gained per cell; width: sqrt(kT/|W''|) at critical size.
# Energies, lengths, fields and charges are in atomic units; times in seconds.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf

mp.mp.dps = 60
EV = const.physical_constants['Hartree energy in eV'][0]
BOHR = const.physical_constants['Bohr radius'][0]
FIELD_AU = const.physical_constants['atomic unit of electric field'][0]
K_AU = const.physical_constants['kelvin-hartree relationship'][0]

P_uC, a_nm, E_MV, temperature = 50.0, 0.40, 0.40, 300.0
eps_c, eps_a = 150.0, 400.0
gamma_eV, attempt = 0.035, 1.0e12
breakdown_MV = 1.0       # rough film value, used only for a margin
hot_temperature = 358.0
patch_nm = 100.0

P = P_uC * 0.01 / (const.e / BOHR**2)
a = a_nm * 1e-9 / BOHR
gamma = gamma_eV / EV
eps_mean = np.sqrt(eps_a * eps_c)
kappa = 8 * P**2 * a**3 / eps_mean
kT = K_AU * temperature


def drive_energy(field_MV):
    return 2 * P * (field_MV * 1e8 / FIELD_AU) * a**3


def free_energy(n, drive):
    n = np.asarray(n, dtype=float)
    root = np.sqrt(n)
    return (4 * gamma * root + 0.5 * kappa * root * np.log(np.maximum(n, 1))
            - drive * n)


def slope(n, drive):
    return (4*gamma + kappa + 0.5*kappa*np.log(n)) / (2*np.sqrt(n)) - drive


def critical_size(drive):
    return brentq(lambda n: slope(n, drive), 1.0, 1.0e5)


def curvature(n):
    amplitude = 4*gamma + kappa + 0.5*kappa*np.log(n)
    return (0.5*kappa - 0.5*amplitude) / (2*n**1.5)


def make_rates(W, thermal):
    size = len(W) - 1
    step = np.diff(W)
    sites = np.maximum(4*np.sqrt(np.arange(size)), 1.0)
    up = attempt * sites * np.exp(-step/(2*thermal))
    down = np.zeros(size)
    down[1:] = attempt * sites[:-1] * np.exp(step[:-1]/(2*thermal))
    return up, down


def passage_steps(up, down, source=None):
    source = np.ones(len(up)) if source is None else source
    tau = np.zeros(len(up))
    previous = 0.0
    for n in range(len(up)):
        previous = (source[n] + down[n]*previous) / up[n]
        tau[n] = previous
    return tau


def eliminate(up, down, number):
    """Gaussian elimination of the original tridiagonal system."""
    g = [number(float(x)) for x in up]
    d = [number(float(x)) for x in down]
    size = len(g)
    ratio, rhs = [], []
    for n in range(size):
        pivot = g[n] + d[n]
        value = number(1)
        if n > 0:
            pivot = pivot - d[n]*ratio[-1]
            value = value + d[n]*rhs[-1]
        ratio.append(g[n]/pivot)
        rhs.append(value/pivot)
    times = [number(0)]*(size + 1)
    for n in range(size - 1, -1, -1):
        times[n] = rhs[n] + ratio[n]*times[n+1]
    return times


# Coulomb energy of two oppositely charged strips, from its definition
def line_integral(length, distance):
    return (length*np.arcsinh(length/distance)
            - np.hypot(length, distance) + distance)


def strip_energy(length):
    gap = length*np.sqrt(eps_a/eps_c)
    integral = quad(lambda y: (a-y)*(line_integral(length, y)
                    - line_integral(length, np.hypot(y, gap))),
                    0, a, epsabs=0, epsrel=1e-9, limit=200)[0]
    return 4*(2*P)**2*integral/eps_mean


direct_line = quad(lambda x: (5*a-x)/np.hypot(x, 0.7*a), 0, 5*a)[0]
assert abs(direct_line/line_integral(5*a, 0.7*a) - 1) < 1e-8
log_coefficient = (strip_energy(80*a)/80 - strip_energy(20*a)/20)/np.log(4)
# finite strip thickness leaves a correction of order a/length
assert abs(log_coefficient/kappa - 1) < 0.02

# Main chain and critical region
drive = drive_energy(E_MV)
n_crit = critical_size(drive)
n_int = int(round(n_crit))
barrier = float(free_energy(n_crit, drive))
second = curvature(n_crit)
h = 0.1
finite_second = float((free_energy(n_crit+h, drive) - 2*barrier
                       + free_energy(n_crit-h, drive))/h**2)
assert abs(finite_second/second - 1) < 1e-3
width = np.sqrt(kT/abs(second))
N_main, N_far = 4*n_int, 10*n_int
W = free_energy(np.arange(N_far+1), drive)
assert abs(int(np.argmax(W[:N_main])) - n_crit) <= 1
up, down = make_rates(W, kT)
tau = passage_steps(up, down)
T_main = tau[:N_main].sum()

# Independent solution of the original equations, and additivity
exact_main = eliminate(up[:N_main], down[:N_main], mp.mpf)
exact_far = eliminate(up, down, mp.mpf)
recursion_error = abs(float(mp.mpf(float(T_main))/exact_main[0] - 1))
assert recursion_error < 1e-11
assert abs((exact_far[0]-exact_far[N_main])/exact_main[0] - 1) < mp.mpf('1e-20')
weights = np.exp(-W[:N_main]/kT)
T_sum = np.sum(np.cumsum(weights)/(up[:N_main]*weights))
assert abs(T_sum/float(exact_main[0]) - 1) < 1e-10

# Ordinary elimination at this field and at a higher barrier
naive_error = abs(float(mp.mpf(eliminate(up[:N_main], down[:N_main], float)[0])
                        / exact_main[0] - 1))
low_field = 0.30
low_drive = drive_energy(low_field)
N_low = 4*int(round(critical_size(low_drive)))
low_up, low_down = make_rates(free_energy(np.arange(N_low+1), low_drive), kT)
T_low = passage_steps(low_up, low_down).sum()
exact_low = eliminate(low_up, low_down, mp.mpf)[0]
low_recursion_error = abs(float(mp.mpf(float(T_low))/exact_low - 1))
low_naive_error = abs(float(mp.mpf(eliminate(low_up, low_down, float)[0])
                            / exact_low - 1))
assert low_recursion_error < 1e-11
assert low_naive_error > 100*max(low_recursion_error, 1e-15)
assert low_naive_error > naive_error

# Plateau, barrier-top approximation and later growth
plateau_sizes = [n_int] + [int(round(n_crit+j*width)) for j in (1, 2, 3)]
fractions = [tau[:N].sum()/T_main for N in plateau_sizes]
predictions = [0.5*(1+erf((N-n_crit)/(np.sqrt(2)*width)))
               for N in plateau_sizes]
assert max(abs(x-y) for x, y in zip(fractions, predictions)) < 0.05
assert abs(fractions[-1]-1) < 0.01
well_sum = weights[:n_int].sum()
T_saddle = (well_sum*np.sqrt(2*np.pi)*width*np.exp(barrier/kT)
            / (4*attempt*np.sqrt(n_crit)))
assert abs(T_saddle/T_main - 1) < 0.05
growth = tau[N_main:].sum()
drift = np.sum(1/(up[N_main:]-down[N_main:]))
assert abs(growth/drift - 1) < 0.10
assert growth/T_main < 1e-6

# Waiting-time second moment
remaining = np.cumsum(tau[:N_main][::-1])[::-1]
second_moment = passage_steps(up[:N_main], down[:N_main], 2*remaining).sum()
moment_ratio = second_moment/T_main**2
assert abs(moment_ratio - 2) < 1e-4
site_count = (patch_nm/a_nm)**2
patch_time = T_main/site_count
relaxation = width**2/up[n_int]
assert patch_time > 100*relaxation

# Random trajectories on a low-barrier mathematical test chain
test_field, test_temperature = 1.2, 600.0
test_drive, test_kT = drive_energy(test_field), K_AU*test_temperature
test_crit = critical_size(test_drive)
test_width = np.sqrt(test_kT/abs(curvature(test_crit)))
N_test = int(np.ceil(test_crit+3*test_width))
test_W = free_energy(np.arange(10*N_test+1), test_drive)
test_up, test_down = make_rates(test_W, test_kT)
test_tau = passage_steps(test_up, test_down)
T_test = test_tau[:N_test].sum()
test_growth_ratio = test_tau.sum()/T_test
assert test_growth_ratio > 1.1
rng = np.random.default_rng(271828)
walkers = 20000
state, clock = np.zeros(walkers, dtype=int), np.zeros(walkers)
finished = []
while state.size:
    total = test_up[state] + test_down[state]
    clock += rng.exponential(size=state.size)/total
    gain = rng.random(state.size)*total < test_up[state]
    state += np.where(gain, 1, -1)
    done = state == N_test
    if done.any():
        finished.append(clock[done])
        state, clock = state[~done], clock[~done]
samples = np.concatenate(finished)
T_random = samples.mean()
random_error = samples.std(ddof=1)/np.sqrt(walkers)
assert abs(T_random-T_test) < 5*random_error


# Effects omitted from the main model
def time_for(energy, thermal):
    return passage_steps(*make_rates(energy, thermal)).sum()


numbers = np.arange(N_main+1)
shape_W = W[:N_main+1].copy()
for n in range(1, N_main+1):
    edge = np.clip(np.sqrt(n)*np.linspace(0.4, 1.6, 241), 1, n)
    shape_W[n] = np.min(2*gamma*(edge+n/edge) + kappa*edge*np.log(edge)
                        - drive*n)
lattice_W = (W[:N_main+1] - 4*gamma*np.sqrt(numbers)
             + 2*gamma*np.ceil(2*np.sqrt(numbers)))
shape_factor = time_for(shape_W, kT)/T_main
lattice_factor = time_for(lattice_W, kT)/T_main
T_hot = time_for(W[:N_main+1], K_AU*hot_temperature)
assert shape_factor < 1 and lattice_factor > 1 and T_hot < T_main

# Quartic Landau wells with the given polarization and permittivity
E_limit_au = 4*np.pi*P/((eps_c-1)*3*np.sqrt(3))
E_limit = E_limit_au*FIELD_AU/1e8
assert E_MV < E_limit
reduced_field = (E_MV/E_limit)*2/(3*np.sqrt(3))
wells = np.sort(np.roots([1, 0, -1, -reduced_field]).real)
landau_energy = wells**4/4 - wells**2/2 - reduced_field*wells
drive_ratio = (landau_energy[0]-landau_energy[2])/(2*reduced_field)
landau_factor = time_for(free_energy(numbers, drive*drive_ratio), kT)/T_main
coverage = np.sum(np.arange(n_int)*weights[:n_int])/well_sum
tunnel_temperature = const.hbar*attempt/const.k

print(f'Polarization: {P_uC:.1f} uC/cm2; cell edge: {a_nm:.2f} nm')
print(f'Permittivity along, across polar axis: {eps_c:.0f}, {eps_a:.0f}')
print(f'Field: {E_MV:.2f} MV/cm; temperature: {temperature:.0f} K')
print(f'Edge free energy: {gamma_eV:.4f} eV; attempt rate: {attempt:.2e} 1/s')
print(f'Thermal energy: {kT*EV:.5f} eV')
print(f'Drive per cell: {drive*EV:.5f} eV; kappa: {kappa*EV:.5f} eV')
print(f'Strip-integral / predicted log coefficient: {log_coefficient/kappa:.5f}')
print(f'Critical size: {n_crit:.3f} cells; side: {a_nm*np.sqrt(n_crit):.3f} nm')
print(f'Barrier: {barrier*EV:.5f} eV = {barrier/kT:.3f} kT')
print(f'Barrier width: {width:.3f} cells')
print(f'Main absorbing size: {N_main} cells')
print(f'Mean passage time: {T_main:.6e} s')
print(f'Barrier-top time estimate: {T_saddle:.6e} s')
for N, fraction, prediction in zip(plateau_sizes, fractions, predictions):
    print(f'N={N} cells: T/T_main={fraction:.6f}; erf={prediction:.6f}')
print(f'Growth {N_main} to {N_far} cells: {growth:.4e} s; drift: {drift:.4e} s')
print(f'Relative change over that growth: {growth/T_main:.3e}')
print(f'Recursion, elimination errors: {recursion_error:.2e}, {naive_error:.2e}')
print(f'Lower field: {low_field:.2f} MV/cm; N={N_low}; time: {T_low:.4e} s')
print(f'Its two errors: {low_recursion_error:.2e}, {low_naive_error:.2e}')
print(f'Second moment / squared mean: {moment_ratio:.8f}')
print(f'Wall side: {patch_nm:.0f} nm; sites: {site_count:.0f}')
print(f'First-nucleus time on wall: {patch_time:.4e} s')
print(f'Barrier relaxation estimate: {relaxation:.3e} s')
print(f'Test chain: {test_field:.1f} MV/cm, {test_temperature:.0f} K, N={N_test}')
print(f'Test linear-system time: {T_test:.5e} s')
print(f'Test random time: {T_random:.5e} +/- {random_error:.1e} s')
print(f'Test time ratio at 10N and N: {test_growth_ratio:.4f}')
print(f'Shape-relaxation time factor: {shape_factor:.4f}')
print(f'Integer-perimeter time factor: {lattice_factor:.4f}')
print(f'Landau drive ratio: {drive_ratio:.5f}; time factor: {landau_factor:.4f}')
print(f'Time at {hot_temperature:.0f} K: {T_hot:.4e} s')
print(f'Precritical embryo coverage: {coverage:.5f} cells per site')
print(f'Landau intrinsic field: {E_limit:.4f} MV/cm; ratio: {E_MV/E_limit:.3f}')
print(f'Rough breakdown: {breakdown_MV:.1f} MV/cm; ratio: {E_MV/breakdown_MV:.2f}')
print(f'Rough tunnelling crossover: {tunnel_temperature:.2f} K')
print('success')
```

Output:

```
Polarization: 50.0 uC/cm2; cell edge: 0.40 nm
Permittivity along, across polar axis: 150, 400
Field: 0.40 MV/cm; temperature: 300 K
Edge free energy: 0.0350 eV; attempt rate: 1.00e+12 1/s
Thermal energy: 0.02585 eV
Drive per cell: 0.01598 eV; kappa: 0.02931 eV
Strip-integral / predicted log coefficient: 0.99104
Critical size: 50.348 cells; side: 2.838 nm
Barrier: 0.59648 eV = 23.073 kT
Barrier width: 13.679 cells
Main absorbing size: 200 cells
Mean passage time: 1.285081e-02 s
Barrier-top time estimate: 1.278188e-02 s
N=50 cells: T/T_main=0.493084; erf=0.489845
N=64 cells: T/T_main=0.828552; erf=0.840865
N=78 cells: T/T_main=0.965450; erf=0.978386
N=91 cells: T/T_main=0.994770; erf=0.998520
Growth 200 to 500 cells: 1.2034e-11 s; drift: 1.1942e-11 s
Relative change over that growth: 9.364e-10
Recursion, elimination errors: 2.25e-16, 1.04e-07
Lower field: 0.30 MV/cm; N=388; time: 7.5398e+02 s
Its two errors: 9.16e-16, 4.22e-03
Second moment / squared mean: 2.00000000
Wall side: 100 nm; sites: 62500
First-nucleus time on wall: 2.0561e-07 s
Barrier relaxation estimate: 6.613e-12 s
Test chain: 1.2 MV/cm, 600 K, N=14
Test linear-system time: 1.96329e-11 s
Test random time: 1.95993e-11 +/- 1.2e-13 s
Test time ratio at 10N and N: 1.3569
Shape-relaxation time factor: 0.0204
Integer-perimeter time factor: 4.0128
Landau drive ratio: 0.99406; time factor: 1.2079
Time at 358 K: 3.3838e-04 s
Precritical embryo coverage: 0.01091 cells per site
Landau intrinsic field: 0.7294 MV/cm; ratio: 0.548
Rough breakdown: 1.0 MV/cm; ratio: 0.40
Rough tunnelling crossover: 7.64 K
success
```
